# How long copper takes to diffuse through a silicon wafer: a numerical check

```python
"""
Result under test: copper with D = D0 exp(-Ea/kT), D0 = 3e-4 cm2/s and
Ea = 0.18 eV, has the diffusion time L^2/D of about 2.4 h for L = 500 um
at 300 K.  Meaning of that time: with a fixed front concentration and a
blocked back face, the back-face level at time t is
  1 - (4/pi) sum_n (-1)^n/(2n+1) exp(-(2n+1)^2 pi^2 D t/(4 L^2)),
which is also the fraction of atoms, started at a reflecting front face,
that have reached the back.  The mean arrival time is L^2/(2D).
Also tested: slowing by acceptor pairing, drift in a field, loss to sinks.
The copper is taken as too dilute to set up a field of its own or to fill the
acceptors, and the sinks as keeping a fixed radius while they absorb copper.
Lengths are in cm, times in s and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc

k_ev = const.k / const.e
prefactor, activation, temperature = 3e-4, 0.18, 300.0
length = 500e-4
hour = const.hour


def diffusivity(energy, temp):
    return prefactor * np.exp(-energy / (k_ev * temp))


D = diffusivity(activation, temperature)
kT = k_ev * temperature
t_diff = length**2 / D
assert abs(t_diff / hour - 2.4) < 0.05


def series_level(tau):
    n = np.arange(100)
    odd = 2 * n + 1
    terms = (-1.0)**n / odd * np.exp(-odd**2 * np.pi**2 * tau / 4)
    return 1 - 4 / np.pi * terms.sum()


def slab_level(thickness, time, cells, node):
    """Finite-difference level at a node; front level 1, back face blocked."""
    h = thickness / cells
    off = np.ones(cells - 1)
    off[-1] = np.sqrt(2)
    matrix = D / h**2 * (np.diag(off, 1) + np.diag(off, -1) - 2 * np.eye(cells))
    rates, modes = np.linalg.eigh(matrix)
    root_weight = np.ones(cells)
    root_weight[-1] = np.sqrt(0.5)
    deficit = modes @ (np.exp(rates * time) * (modes.T @ root_weight))
    return 1 - (deficit / root_weight)[node - 1]


# Wafer filling: series against finite differences at several times
for tau in (0.1, 0.3, 1.0, 2.0):
    numeric = slab_level(length, tau * t_diff, 100, 100)
    assert abs(numeric - series_level(tau)) < 5e-4
level_at_t = series_level(1.0)

# Half-level time and the quadratic law, with the same grid spacing
tau_half = brentq(lambda x: series_level(x) - 0.5, 0.05, 2)
half_one = brentq(lambda t: slab_level(length, t, 100, 100) - 0.5,
                  0.05 * t_diff, 2 * t_diff)
half_two = brentq(lambda t: slab_level(2 * length, t, 200, 200) - 0.5,
                  0.2 * t_diff, 8 * t_diff)
assert abs(half_one / (tau_half * t_diff) - 1) < 1e-3
assert abs(half_two / half_one - 4) < 4e-3

# Very thick silicon: level at depth L
thick_level = erfc(0.5)
assert abs(slab_level(8 * length, t_diff, 400, 50) - thick_level) < 1e-3

# Discrete random walk: reflecting front, absorbing back
sites = 80
step_time = (length / sites)**2 / (2 * D)
prob = np.zeros(sites)
prob[0] = 1.0
walk_mean = 0.0
for step in range(16 * sites**2):
    if step == 2 * sites**2:
        walk_arrived = 1 - prob.sum()
    walk_mean += prob.sum() * step_time
    new = np.zeros(sites)
    new[1:] = 0.5 * prob[:-1]
    new[:-1] += 0.5 * prob[1:]
    new[1] += 0.5 * prob[0]
    prob = new
mean_arrival = length**2 / (2 * D)
assert abs(walk_arrived - level_at_t) < 1e-3
assert abs(walk_mean / mean_arrival - 1) < 1e-5


def hop_generator(cells, bias=0.0):
    """Backward generator; bias = potential energy drop divided by kT."""
    base = D / (length / cells)**2
    right = np.full(cells, base * np.exp(bias / (2 * cells)))
    left = np.full(cells, base * np.exp(-bias / (2 * cells)))
    right[0] *= 2  # the site on the reflecting wall owns half a cell
    left[0] = 0
    return np.diag(-right - left) + np.diag(right[:-1], 1) + np.diag(left[1:], -1)


# Uniform field: mean arrival time
def drift_mean(bias):
    return t_diff * (1 / bias - (1 - np.exp(-bias)) / bias**2)


voltage = 0.1
bias = voltage / kT
for p in (bias, -bias, 1.0):
    lattice = np.linalg.solve(hop_generator(300, p), -np.ones(300))[0]
    assert abs(lattice / drift_mean(p) - 1) < 2e-3

# Pairing with singly charged acceptors
permittivity = 11.7
coulomb_length = 100 * const.e**2 / (4 * np.pi * const.epsilon_0
                                    * permittivity * const.k * temperature)


def pair_constant(contact, outer):
    integral = quad(lambda x: x**2 * np.exp(coulomb_length / (contact * x)),
                    1, outer / contact, epsabs=0, epsrel=1e-9, limit=200)[0]
    return 4 * np.pi * contact**3 * integral


contact, contact_far = 0.25e-7, 0.30e-7
K_pair = pair_constant(contact, coulomb_length / 2)
K_far = pair_constant(contact_far, coulomb_length / 2)
q = coulomb_length / contact
K_asymptotic = (4 * np.pi * contact**4 / coulomb_length * np.exp(q)
                * (1 + 4 / q + 20 / q**2 + 120 / q**3))
assert abs(K_asymptotic / K_pair - 1) < 0.02  # omitted terms are near 1 percent
assert abs(pair_constant(contact, coulomb_length) / K_pair - 1) < 0.01


def capture_coefficient(radius, attraction):
    resistance = quad(lambda x: np.exp(-attraction / (radius * x)) / x**2,
                      1, np.inf, epsabs=1e-12, limit=200)[0]
    return 4 * np.pi * D * radius / resistance


k_capture = 4 * np.pi * D * coulomb_length
assert abs(capture_coefficient(contact, coulomb_length) / k_capture - 1) < 1e-5
release_time = K_pair / k_capture
assert release_time < 1e-3 * t_diff

acceptors = 1e15
slowdown = 1 + K_pair * acceptors
cells = 40
eye = np.eye(cells)
capture_rate = k_capture * acceptors
release_rate = 1 / release_time
two_state = np.block([[hop_generator(cells) - capture_rate * eye,
                       capture_rate * eye],
                      [release_rate * eye, -release_rate * eye]])
pair_mean = np.linalg.solve(two_state, -np.ones(2 * cells))[0]
assert abs(pair_mean / (slowdown * mean_arrival) - 1) < 1e-3
pair_survival = (expm(two_state * slowdown * t_diff) @ np.ones(2 * cells))[0]
assert abs(1 - pair_survival - level_at_t) < 2e-3

# Precipitates: density at which the capture length equals the thickness
sink_radius = 10e-7
assert abs(capture_coefficient(sink_radius, 0.0)
           / (4 * np.pi * D * sink_radius) - 1) < 1e-8
sink_density = 1 / (4 * np.pi * sink_radius * length**2)


def sink_level(density):
    return 1 / np.cosh(length * np.sqrt(4 * np.pi * sink_radius * density))


for density in (sink_density, 10 * sink_density):
    n = 300
    h = length / n
    operator = D / h**2 * (np.diag(np.ones(n - 1), 1)
                           + np.diag(np.ones(n - 1), -1) - 2 * np.eye(n))
    operator[-1, -2] *= 2
    operator -= 4 * np.pi * D * sink_radius * density * np.eye(n)
    source = np.zeros(n)
    source[0] = -D / h**2
    assert abs(np.linalg.solve(operator, source)[-1] - sink_level(density)) < 1e-4


def report(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


report("Diffusivity prefactor", prefactor, "cm2/s")
report("Activation energy", activation, "eV")
report("Temperature", temperature, "K")
report("Wafer thickness", length * 1e4, "um")
report("kT", kT, "eV", ".6f")
report("Ea/kT", activation / kT, "", ".4f")
report("Boltzmann factor", np.exp(-activation / kT), "", ".4e")
report("Diffusivity D", D, "cm2/s", ".4e")
report("L squared", length**2, "cm2", ".3e")
report("Diffusion time L^2/D", t_diff, "s", ".0f")
report("Diffusion time L^2/D", t_diff / hour, "h", ".3f")
report("Back-face level and arrived fraction at L^2/D", level_at_t, "", ".4f")
report("Random-walk arrived fraction at L^2/D", walk_arrived, "", ".4f")
report("Half-level time in units of L^2/D", tau_half, "", ".4f")
report("Half-level time", tau_half * t_diff / hour, "h", ".3f")
report("Mean arrival time L^2/(2D)", mean_arrival / hour, "h", ".3f")
report("Random-walk mean arrival time", walk_mean / hour, "h", ".3f")
report("Half-level time ratio for doubled thickness", half_two / half_one)
report("Level at depth L in very thick silicon at L^2/D", thick_level)
for energy in (activation - 0.01, activation + 0.01):
    report(f"L^2/D for Ea = {energy:.2f} eV",
           length**2 / diffusivity(energy, temperature) / hour, "h", ".2f")
for temp in (temperature - 10, temperature + 10):
    report(f"L^2/D at {temp:.0f} K",
           length**2 / diffusivity(activation, temp) / hour, "h", ".2f")
report("Relative permittivity (rough)", permittivity)
report("Coulomb length rc", coulomb_length * 1e7, "nm", ".3f")
report("Closest approach (rough)", contact * 1e7, "nm", ".2f")
report("Pairing constant K", K_pair, "cm3", ".2e")
report("Pair release time", release_time * 1e3, "ms", ".2f")
for doping in (acceptors, 10 * acceptors):
    factor = 1 + K_pair * doping
    report(f"Pairing slowdown at NA = {doping:.0e} cm^-3", factor, "", ".2f")
    report(f"L^2/D_eff at NA = {doping:.0e} cm^-3",
           factor * t_diff / hour, "h", ".1f")
report("Alternative closest approach", contact_far * 1e7, "nm", ".2f")
report("Pairing constant K for alternative approach", K_far, "cm3", ".2e")
for doping in (acceptors, 10 * acceptors):
    report(f"Slowdown for alternative approach, NA = {doping:.0e} cm^-3",
           1 + K_far * doping, "", ".2f")
report("Potential drop across wafer", voltage, "V")
report("Potential energy drop over kT", bias, "", ".3f")
report("Mean arrival with helping field", drift_mean(bias) / hour, "h", ".2f")
report("Mean arrival with opposing field", drift_mean(-bias) / hour, "h", ".2f")
report("Precipitate radius (rough)", sink_radius * 1e7, "nm")
report("Precipitate density for capture length L", sink_density, "cm^-3", ".2e")
report("Steady back-face level at that density", sink_level(sink_density))
report("Steady back-face level at ten times that density",
       sink_level(10 * sink_density))
print("success")
```

It prints:

```
Diffusivity prefactor: 0.0003 cm2/s
Activation energy: 0.18 eV
Temperature: 300 K
Wafer thickness: 500 um
kT: 0.025852 eV
Ea/kT: 6.9627
Boltzmann factor: 9.4653e-04
Diffusivity D: 2.8396e-07 cm2/s
L squared: 2.500e-03 cm2
Diffusion time L^2/D: 8804 s
Diffusion time L^2/D: 2.446 h
Back-face level and arrived fraction at L^2/D: 0.8920
Random-walk arrived fraction at L^2/D: 0.8921
Half-level time in units of L^2/D: 0.3787
Half-level time: 0.926 h
Mean arrival time L^2/(2D): 1.223 h
Random-walk mean arrival time: 1.223 h
Half-level time ratio for doubled thickness: 4
Level at depth L in very thick silicon at L^2/D: 0.4795
L^2/D for Ea = 0.17 eV: 1.66 h
L^2/D for Ea = 0.19 eV: 3.60 h
L^2/D at 290 K: 3.11 h
L^2/D at 310 K: 1.95 h
Relative permittivity (rough): 11.7
Coulomb length rc: 4.761 nm
Closest approach (rough): 0.25 nm
Pairing constant K: 2.49e-15 cm3
Pair release time: 1.46 ms
Pairing slowdown at NA = 1e+15 cm^-3: 3.49
L^2/D_eff at NA = 1e+15 cm^-3: 8.5 h
Pairing slowdown at NA = 1e+16 cm^-3: 25.88
L^2/D_eff at NA = 1e+16 cm^-3: 63.3 h
Alternative closest approach: 0.30 nm
Pairing constant K for alternative approach: 2.33e-16 cm3
Slowdown for alternative approach, NA = 1e+15 cm^-3: 1.23
Slowdown for alternative approach, NA = 1e+16 cm^-3: 3.33
Potential drop across wafer: 0.1 V
Potential energy drop over kT: 3.868
Mean arrival with helping field: 0.47 h
Mean arrival with opposing field: 7.03 h
Precipitate radius (rough): 10 nm
Precipitate density for capture length L: 3.18e+07 cm^-3
Steady back-face level at that density: 0.6481
Steady back-face level at ten times that density: 0.08451
success
```
